**Phonon-assisted tunnel emission: the quadratic field law and its range**

The program tests $w(F)/w(0)=\exp(F^2/F_c^2)$ with $F_c^2=3m\hbar/(e^2\tau_2^3)$, where $w$ is the emission rate of a deep centre with a neutral core, $F$ the field, $m$ the band mass along it, and $\tau_2$ the imaginary time of one lattice passage under the barrier of the ionized potential. It asserts the thermal lattice overlap against matrices of displaced oscillators, the field factor against an integral over the Airy density of states, and the optimal tunnelling energy against a numerical maximization. It also asserts that $\tau_2$ agrees with the time along the lattice path, and that $\tau_2-\hbar/2kT$ changes sign between weak and strong lattice relaxation. The emission rate itself is summed over explicit phonon lines and compared with the law at low field, at $F_c$ and at the upper edge of the range. Further assertions require the error to fall inversely with the number of phonons and the predicted high-field loss to appear. For rough parameters of a trap in 4H-SiC at 300 K the output gives $\tau_2=16.55$ fs, $F_c=0.286$ MV/cm and a semiclassical window from 0.23 to 0.67 MV/cm. At 0.5 MV/cm the law gives a gain of 21 and the explicit sum 18; at 1 MV/cm the law is too high by a factor of about 30.

## Numerical check

```python
# Result under test: phonon-assisted tunnel emission from a deep neutral-core centre,
#   w(F)/w(0) = exp(F^2/Fc^2),  Fc^2 = 3 m hbar / (e^2 tau2^3),
# and the field range in which it holds.
# Symbols (atomic units inside the program): F field, m band mass along F,
# E_T thermal ionization energy, S Huang-Rhys factors, w phonon frequencies,
# n phonon occupations, beta = 1/kT, theta = 2 tau2 the imaginary time spent
# by the lattice in the ionized potential, f2 the curvature of the lattice exponent.
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, gammaln

PC = C.physical_constants
HARTREE = PC['Hartree energy'][0]
EV = C.e / HARTREE
MEV = EV / 1000
FS = 1e-15 / PC['atomic unit of time'][0]
NM = 1e-9 / PC['Bohr radius'][0]
MVCM = 1e8 / PC['atomic unit of electric field'][0]
KB = C.k / HARTREE

# ---- rough model parameters: electron trap in 4H-SiC, field along c ----
mass = 0.33
temp = 300.0
ET_mev = 650
band = np.arange(60, 101)             # phonon energies, meV
S_total = 3.0
F_work = 0.5 * MVCM
gap_ev, eps_r, F_break = 3.2, 10.0, 2.5   # rough eV, relative, MV/cm
beta = 1 / (KB * temp)
ET = ET_mev * MEV
S_band = np.full(len(band), S_total / len(band))
relax = np.sum(S_band * band) * MEV


def lattice_saddle(E_T, modes_mev, S, T):
    """Return theta, curvature and value of the zero-field lattice exponent."""
    w = np.asarray(modes_mev) * MEV
    n = 1 / np.expm1(w / (KB * T))
    slope = lambda th: -E_T + np.sum(S * w * (n * np.exp(w * th)
                                            - (n + 1) * np.exp(-w * th)))
    th = brentq(slope, 0, 1 / (KB * T) + 10 / w.min(), xtol=1e-9)
    up, down = n * np.exp(w * th), (n + 1) * np.exp(-w * th)
    return th, np.sum(S * w**2 * (up + down)), \
        -E_T * th + np.sum(S * (up + down - 2 * n - 1))


def line_weights(modes_mev, S, T, lo, hi, jmax=20):
    """Probability of each net absorbed lattice energy on a 1 meV grid."""
    weights = np.zeros(hi - lo + 1)
    weights[-lo] = 1.0
    size = len(weights)
    for mode, s in zip(modes_mev, S):
        n = 1 / np.expm1(mode * MEV / (KB * T))
        new = np.zeros(size)
        for j in range(-jmax, jmax + 1):
            emitted = np.arange(max(0, -j), max(0, -j) + 60)
            absorbed = emitted + j
            logp = (absorbed * np.log(n * s) - n * s - gammaln(absorbed + 1)
                    + emitted * np.log((n + 1) * s) - (n + 1) * s
                    - gammaln(emitted + 1))
            prob = np.exp(logp).sum()
            k = int(j * mode)
            if abs(k) >= size:
                continue
            if k >= 0:
                new[k:] += prob * weights[:size - k]
            else:
                new[:k] += prob * weights[-k:]
        weights = new
    return weights


def dos_field(E, F, m):
    """Local density of states of a free electron in a uniform field."""
    length = (2 * m * F) ** (-1 / 3)
    x = -E / (F * length)
    safe = np.minimum(x, 60.0)
    ai, aip = airy(safe)[:2]
    return np.where(x > 60, 0.0, m / (2 * np.pi * length) * (aip**2 - safe * ai**2))


def dos_zero(E, m):
    """Zero-field density of states averaged over a 1 meV bin."""
    top = np.maximum(E + MEV / 2, 0) ** 1.5
    bottom = np.maximum(E - MEV / 2, 0) ** 1.5
    return m * np.sqrt(2 * m) / (2 * np.pi**2) * (2 / 3) * (top - bottom) / MEV


def log_gain(F, weights, lo, E_T_mev):
    """ln[w(F)/w(0)] by explicit summation, and the share emitted below the edge."""
    E = (np.arange(len(weights)) + lo - E_T_mev) * MEV
    terms = weights * dos_field(E, F, mass)
    gain = np.log(terms.sum() / np.sum(weights * dos_zero(E, mass)))
    return gain, terms[E < 0].sum() / terms.sum()


theta, f2, f0 = lattice_saddle(ET, band, S_band, temp)
tau2 = theta / 2
Fc = np.sqrt(3 * mass / tau2**3)

# ---- test: thermal lattice overlap from matrices of displaced oscillators ----
levels, hw_b, s_test, part = 90, 3.0, 3.0, 0.6
a = np.diag(np.sqrt(np.arange(1, levels)), 1)
num = np.diag(np.arange(levels)).astype(float)
H_ion = num - np.sqrt(s_test) * (a + a.T) + s_test * np.eye(levels)
val, vec = eigh(H_ion)
evolve = (vec * np.exp(-part * hw_b * val)) @ vec.T
boltz = np.exp(-(1 - part) * hw_b * np.arange(levels))
overlap = np.sum(boltz * np.diag(evolve)) * (1 - np.exp(-hw_b))
occ = 1 / np.expm1(hw_b)
formula = np.exp(s_test * ((occ + 1) * np.expm1(-part * hw_b)
                           + occ * np.expm1(part * hw_b)))
assert abs(overlap / formula - 1) < 1e-8

# ---- test: Laplace transform of the Airy density of states ----
F_test = 2 * Fc
eps0 = (F_test**2 / (2 * mass)) ** (1 / 3)
E_grid = np.linspace(-30 * eps0, 45 / theta, 200001)
laplace = trapezoid(dos_field(E_grid, F_test, mass) * np.exp(-theta * E_grid), E_grid)
closed = (mass / (2 * np.pi * theta)) ** 1.5 * np.exp(F_test**2 * theta**3 / (24 * mass))
assert abs(laplace / closed - 1) < 1e-4


# ---- test: optimum between lattice gain and barrier action ----
def barrier_action(eps, F):
    return 2 * quad(lambda z: np.sqrt(max(2 * mass * (eps - F * z), 0)), 0, eps / F)[0]


best = minimize_scalar(lambda e: barrier_action(e * EV, F_test) - theta * e * EV,
                       bounds=(1e-3, 2.0), method='bounded', options={'xatol': 1e-7})
eps_test = F_test**2 * tau2**2 / (2 * mass)
assert abs(-best.fun / (F_test / Fc) ** 2 - 1) < 1e-4
assert abs(best.x * EV / eps_test - 1) < 2e-3
assert abs(barrier_action(eps_test, F_test) / (2 * (F_test / Fc) ** 2) - 1) < 1e-4

# ---- test: tau2 of one mode equals the time under the ionized lattice barrier ----
w1 = 80 * MEV
tau2_one = beta / 4 + np.arcsinh(ET / (S_total * w1) * np.sinh(beta * w1 / 2)) / (2 * w1)
shift = np.sqrt(2 * S_total / w1)
U_bound = lambda x: 0.5 * w1**2 * x**2
U_ion = lambda x: ET + 0.5 * w1**2 * (x - shift) ** 2
x_cross = shift / 2 + ET / (w1**2 * shift)


def time_under(U, x_turn, E):
    return quad(lambda u: 2 * u / np.sqrt(2 * (U(x_turn + u * u) - E)),
                0, np.sqrt(x_cross - x_turn))[0]


def path_times(E):
    return (time_under(U_ion, shift + np.sqrt(2 * (E - ET)) / w1, E),
            time_under(U_bound, np.sqrt(2 * E) / w1, E))


height = U_ion(x_cross) - ET
E_path = brentq(lambda E: path_times(E)[0] - path_times(E)[1] - beta / 2,
                ET + 1e-5 * height, ET + 0.999 * height, xtol=1e-14)
assert abs(path_times(E_path)[0] / tau2_one - 1) < 1e-5

# ---- test: explicit emission sum against the law ----
lo = -1000
W1 = line_weights(band, S_band, temp, lo, ET_mev + 2500)
gain_low = log_gain(np.sqrt(0.1) * Fc, W1, lo, ET_mev)[0]
gain_c = log_gain(Fc, W1, lo, ET_mev)[0]
assert abs(gain_low / 0.1 - 1) < 0.1      # finite phonon number: a few per cent
assert abs(gain_c - 1) < 0.1

# more phonons at the same tau2: the error must fall as 1/(phonon number)
W4 = line_weights(band, 4 * S_band, temp, lo, 4 * ET_mev + 2500)
W8 = line_weights(band, 8 * S_band, temp, lo, 8 * ET_mev + 2500)
err4 = log_gain(2 * Fc, W4, lo, 4 * ET_mev)[0] - 4
err8 = log_gain(2 * Fc, W8, lo, 8 * ET_mev)[0] - 4
assert abs(err8) < 0.08 and 1.6 < err4 / err8 < 2.5

# predicted loss of exponent at high field, for eightfold phonon number
F_high = np.sqrt(24) * Fc
loss8 = (F_high**2 * tau2**2 / (2 * mass)) ** 2 / (2 * 8 * f2)
gain8 = log_gain(F_high, W8, lo, 8 * ET_mev)[0]
assert abs(gain8 - 24 + loss8) < 0.25 * loss8

# slope of the line weights gives theta, above and below the sign change of tau2-beta/2
for E_mev, sign in ((ET_mev, 1), (120, -1)):
    th = lattice_saddle(E_mev * MEV, band, S_band, temp)[0]
    i = 8 * E_mev - lo
    slope = -np.log(W8[i + 10] / W8[i - 10]) / (20 * MEV)
    assert abs(slope / th - 1) < 0.02 and sign * (slope - beta) > 0

# ---- field range ----
F_low = np.sqrt(2 / 3) * Fc
F_up = np.sqrt(2 * mass * np.sqrt(2 * f2)) / tau2
F_deep = np.sqrt(2 * mass * ET) / tau2
gain_up = log_gain(F_up, W1, lo, ET_mev)[0]
deficit = (F_up / Fc) ** 2 - gain_up
assert 0.2 < deficit < 1.2

# ---- neglected effects at the working field ----
x_work = (F_work / Fc) ** 2
eps_m = F_work**2 * tau2**2 / (2 * mass)
gain_work, share = log_gain(F_work, W1, lo, ET_mev)
coulomb = 2 * np.sqrt(F_work / eps_r)
nonpar = 2 / F_work * quad(lambda e: np.sqrt(2 * mass * e)
                           * (1 - np.sqrt(1 - e / (gap_ev * EV))), 0, eps_m)[0]
E_opt = ET + relax
coupling = -np.log(1 - eps_m / E_opt)
# polarizability of a zero-range state: sum over free states, unit mass and decay constant
alpha_unit = 2 * quad(lambda k: 4 * np.pi * k**2 / (2 * np.pi) ** 3
                      * 8 * np.pi * (4 * k**2 / 3) / (k**2 + 1) ** 4
                      * 2 / (k**2 + 1), 0, np.inf)[0]
assert abs(alpha_unit - 0.25) < 1e-7
stark = 0.5 * F_work**2 * alpha_unit * mass / (2 * mass * E_opt) ** 2
direct = -4 / 3 * np.sqrt(2 * mass) * ET**1.5 / F_work
sharp = []
Wsharp = line_weights([80], [S_total], temp, -1600, 3200)
for E_mev in range(600, 681, 5):
    sharp.append(log_gain(F_work, Wsharp, -1600, E_mev)[0])

# ---- printed numbers ----
print(f"Thermal ionization energy E_T (rough input): {ET/EV:.2f} eV")
print(f"Band mass along field (rough input): {mass:.2f} electron masses")
print(f"Temperature: {temp:.0f} K; kT = {1/beta/EV:.5f} eV")
print(f"Phonon band (rough input): {band[0]} to {band[-1]} meV")
print(f"Total Huang-Rhys factor (rough input): {S_total:.1f}")
print(f"Lattice relaxation energy: {relax/EV:.3f} eV")
print(f"hbar/(2kT): {beta/2/FS:.2f} fs")
print(f"tau1 = tau2 - hbar/(2kT): {(tau2-beta/2)/FS:.2f} fs")
print(f"tau2 (phonon band): {tau2/FS:.2f} fs")
print(f"tau2 (one 80 meV mode): {tau2_one/FS:.2f} fs")
print(f"Fc (phonon band): {Fc/MVCM:.4f} MV/cm = {Fc/MVCM*1e8:.3e} V/m")
print(f"Fc (one 80 meV mode): {np.sqrt(3*mass/tau2_one**3)/MVCM:.4f} MV/cm")
print(f"Lower edge of tunnelling picture: {F_low/MVCM:.3f} MV/cm")
print(f"Upper edge F_up (predicted exponent loss of one): {F_up/MVCM:.3f} MV/cm")
print(f"Field where leading-order tunnelling energy equals E_T: {F_deep/MVCM:.3f} MV/cm")
print(f"At F_up: law {(F_up/Fc)**2:.3f}, explicit sum {gain_up:.3f} (ln gain)")
print("Field (MV/cm) | F^2/Fc^2 | ln gain from explicit sum")
for field in (0.1, 0.2, 0.3, 0.5, 0.7, 1.0):
    exact = log_gain(field * MVCM, W1, lo, ET_mev)[0]
    print(f"  {field:.1f} | {(field*MVCM/Fc)**2:.3f} | {exact:.3f}")
print(f"Working field: {F_work/MVCM:.2f} MV/cm")
print(f"Gain by law: {np.exp(x_work):.2f}; by explicit sum: {np.exp(gain_work):.2f}")
print(f"Optimal tunnelling energy (leading order): {eps_m/EV:.3f} eV")
print(f"Tunnelling distance (leading order): {eps_m/F_work/NM:.2f} nm")
print(f"Tunnelling exponent (leading order): {2*x_work:.3f}")
print(f"Predicted exponent loss: {eps_m**2/(2*f2):.3f}")
print(f"Share emitted below the band edge: {share:.3f}")
print(f"Error of ln gain at 2 Fc, 4x phonons: {err4:.4f}; 8x: {err8:.4f}")
print(f"High-field test, 8x phonons: law 24, sum {gain8:.3f}, loss {loss8:.3f}")
print("Neglected effects at the working field (estimated change of ln gain unless stated):")
print(f"  Charged core, barrier lowering: {coulomb/EV:.3f} eV, over kT (not the change of ln gain) {coulomb*beta:.2f}")
print(f"  One sharp mode, E_T 0.60-0.68 eV, coarse samples only: ln gain {min(sharp):.2f} to {max(sharp):.2f}")
for m_alt in (0.3, 0.6):
    print(f"  Basal field, single valley of rough mass {m_alt}: F^2/Fc^2 = {x_work*mass/m_alt:.3f}")
print(f"  Two-band nonparabolicity (rough gap {gap_ev} eV): +{nonpar:.3f}")
print(f"  Coupling varying as 1/(E+E_opt), E_opt {E_opt/EV:.2f} eV: +{coupling:.3f}")
print(f"  Stark shift of bound level: {stark/MEV:.4f} meV, change {-theta*stark:.5f}")
print(f"  Exponent, direct tunnelling without phonons, barrier part only: {direct:.1f}")
print(f"  Exponent, phonon-assisted emission: {f0+x_work:.1f}")
print(f"  Working field over rough breakdown field {F_break} MV/cm: {F_work/MVCM/F_break:.2f}")
for T_use in (200, 400, 500):
    th = lattice_saddle(ET, band, S_band, T_use)[0]
    print(f"  Fc at {T_use} K: {np.sqrt(24*mass/th**3)/MVCM:.3f} MV/cm")
print("OK")
```

It prints:

```
Thermal ionization energy E_T (rough input): 0.65 eV
Band mass along field (rough input): 0.33 electron masses
Temperature: 300 K; kT = 0.02585 eV
Phonon band (rough input): 60 to 100 meV
Total Huang-Rhys factor (rough input): 3.0
Lattice relaxation energy: 0.240 eV
hbar/(2kT): 12.73 fs
tau1 = tau2 - hbar/(2kT): 3.82 fs
tau2 (phonon band): 16.55 fs
tau2 (one 80 meV mode): 16.67 fs
Fc (phonon band): 0.2858 MV/cm = 2.858e+07 V/m
Fc (one 80 meV mode): 0.2829 MV/cm
Lower edge of tunnelling picture: 0.233 MV/cm
Upper edge F_up (predicted exponent loss of one): 0.673 MV/cm
Field where leading-order tunnelling energy equals E_T: 0.944 MV/cm
At F_up: law 5.549, explicit sum 4.893 (ln gain)
Field (MV/cm) | F^2/Fc^2 | ln gain from explicit sum
  0.1 | 0.122 | 0.119
  0.2 | 0.490 | 0.490
  0.3 | 1.102 | 1.103
  0.5 | 3.060 | 2.911
  0.7 | 5.997 | 5.215
  1.0 | 12.239 | 8.823
Working field: 0.50 MV/cm
Gain by law: 21.32; by explicit sum: 18.38
Optimal tunnelling energy (leading order): 0.183 eV
Tunnelling distance (leading order): 3.65 nm
Tunnelling exponent (leading order): 6.120
Predicted exponent loss: 0.304
Share emitted below the band edge: 0.957
Error of ln gain at 2 Fc, 4x phonons: -0.0729; 8x: -0.0367
High-field test, 8x phonons: law 24, sum 21.922, loss 2.338
Neglected effects at the working field (estimated change of ln gain unless stated):
  Charged core, barrier lowering: 0.170 eV, over kT (not the change of ln gain) 6.56
  One sharp mode, E_T 0.60-0.68 eV, coarse samples only: ln gain 2.17 to 4.62
  Basal field, single valley of rough mass 0.3: F^2/Fc^2 = 3.366
  Basal field, single valley of rough mass 0.6: F^2/Fc^2 = 1.683
  Two-band nonparabolicity (rough gap 3.2 eV): +0.106
  Coupling varying as 1/(E+E_opt), E_opt 0.89 eV: +0.230
  Stark shift of bound level: 0.0228 meV, change -0.00115
  Exponent, direct tunnelling without phonons, barrier part only: -41.1
  Exponent, phonon-assisted emission: -24.8
  Working field over rough breakdown field 2.5 MV/cm: 0.20
  Fc at 200 K: 0.174 MV/cm
  Fc at 400 K: 0.402 MV/cm
  Fc at 500 K: 0.522 MV/cm
OK
```
